# Lucky-electron probability of reaching the silicon–oxide barrier energy

## Problem

In a silicon n-channel transistor the gate stack consists of a thin SiO₂ interlayer under HfO₂. An electron in the channel must gain about 3.1 eV to stand level with the conduction band of the SiO₂. Near the drain, the field along the channel is 0.5 MV/cm, and the mean free path of a hot electron is 9.2 nm.

The lucky-electron model asks for the chance that one uninterrupted flight supplies the whole energy. It assumes that the electron starts at rest, that the field is uniform, and that collisions strike independently with a constant mean free path. All kinds of collision are counted in that mean free path.

(a) How far must the electron fly?

(b) What is the probability that it flies so far without a collision?

(c) By how much does this probability change if the mean free path is 10% longer?

(d) Is the result the fraction of channel electrons that reach 3.1 eV?

Write \(q>0\) for the elementary charge, \(F\) for the magnitude of the channel field, \(\lambda\) for the mean free path and \(B\) for the energy to be gained. The electron moves opposite to the field vector; distance is counted positive along its motion.

## Hints

1. Convert the field to V/nm. An electron crossing a potential difference of 1 V gains 1 eV.
2. The chance of a collision in a very short path \(ds\) is \(ds/\lambda\). Write the probability of surviving to \(s+ds\) in terms of the probability of surviving to \(s\).
3. For (c), compare the two exponents before comparing the probabilities.
4. For (d), ask how much energy an electron still has just after it has emitted a phonon.

## Solution

### (a) The required flight

Between collisions the field changes the momentum at the rate \(dp/dt=qF\). The velocity in a band with energy \(E(p)\) is \(v=dE/dp\). The chain rule gives

\[
\frac{dE}{dt}=\frac{dE}{dp}\frac{dp}{dt}=v\,qF=qF\,\frac{dx}{dt}.
\]

Hence \(dE=qF\,dx\). In a uniform field, starting from rest, the energy after a distance \(x\) is \(qFx\). Setting this equal to \(B\) gives the required flight

\[
d=\frac{B}{qF}.
\]

Since 1 cm is \(10^7\) nm,

\[
F=\frac{0.5\times10^{6}\ \text{V}}{10^{7}\ \text{nm}}=0.05\ \text{V/nm},
\qquad
d=\frac{3.1\ \text{eV}}{0.05\ \text{eV/nm}}=62\ \text{nm}.
\]

The effective mass has dropped out of the distance, though not out of the time. For a parabolic band, \(E=p^2/(2m)\), the final momentum is \(\sqrt{2mB}\), and the flight lasts \(t=\sqrt{2mB}/(qF)\). With \(m\) equal to 0.26 electron masses this is 60.5 fs. If the band obeys \(E(1+\alpha E)=p^2/(2m)\) with \(\alpha=0.5\) eV⁻¹, the final momentum, and with it the time, grows by \(\sqrt{1+\alpha B}=\sqrt{2.55}\), to 96.7 fs. The distance remains 62 nm. These times only illustrate the role of the band shape. Both formulas describe the neighbourhood of a band minimum, whereas the crystal momentum gained here is a sizeable part of the Brillouin zone of silicon.

### (b) The probability of an uninterrupted flight

Let \(S(s)\) be the probability that no collision has occurred within a path \(s\). To survive to \(s+ds\), the electron must survive to \(s\) and then escape collision in the next \(ds\). Independence lets us multiply the two probabilities:

\[
S(s+ds)=S(s)\left(1-\frac{ds}{\lambda}\right).
\]

Subtracting \(S(s)\) and dividing by \(ds\) gives

\[
\frac{dS}{ds}=-\frac{S}{\lambda},
\qquad
\frac{dS}{S}=-\frac{ds}{\lambda}.
\]

Integration from zero, where \(S(0)=1\), yields \(\ln S(s)=-s/\lambda\), or

\[
S(s)=e^{-s/\lambda}.
\]

The parameter \(\lambda\) is indeed the mean free path. The probability that the first collision falls between \(s\) and \(s+ds\) is \(-dS=e^{-s/\lambda}ds/\lambda\), so the mean distance to it is

\[
\int_0^\infty \frac{s}{\lambda}e^{-s/\lambda}\,ds
=\left[-s\,e^{-s/\lambda}\right]_0^\infty+\int_0^\infty e^{-s/\lambda}\,ds
=0+\lambda .
\]

An electron starting at rest flies straight along the force, taking the band to be isotropic. Its path length therefore equals its displacement, and we may put \(s=d\):

\[
P=e^{-d/\lambda}=\exp\left(-\frac{B}{qF\lambda}\right).
\]

The numbers give

\[
\frac{d}{\lambda}=\frac{62}{9.2}=6.739,
\qquad
P=e^{-6.739}=0.00118\approx0.0012.
\]

This is 0.12%, or about one success in 845 starts.

The combination \(W=qF\lambda=0.05\times9.2=0.46\) eV is the mean energy gained in a flight. The electron must gain 6.74 times this mean. If \(W\) were much larger than \(B\), the exponent would be small and \(P\) would approach one. Here the opposite holds, and success depends on the rare long flights.

The flight time does not enter because \(\lambda\) is constant. The chance of a collision in a time \(dt\) is \(v\,dt/\lambda=dx/\lambda\), whatever the speed. If \(\lambda\) varied with energy, the exponent would become \(-\int_0^d dx/\lambda(E(x))\), with \(E(x)=qFx\).

A start with some thermal energy changes \(P\) modestly, up or down. For a given starting energy, a forward start is the most favourable, because a sideways or backward start lengthens the path. With the mean thermal energy at 300 K, \(\tfrac32k_{\rm B}T=0.0388\) eV, directed forward, \(B\) is replaced by \(B-0.0388\) eV. The probability rises to 0.00129, which is 9% above \(P\). With the same energy directed backward, the electron first runs against the force and then returns, and the probability is 8% below \(P\). For a sideways start in a parabolic band it is about 18% below.

### (c) Sensitivity to the mean free path

From \(\ln P=-d/\lambda\), at fixed \(d\),

\[
\frac{d\ln P}{d\ln\lambda}
=\lambda\frac{d}{d\lambda}\left(-\frac d\lambda\right)
=\lambda\,\frac{d}{\lambda^2}=\frac d\lambda=6.74 .
\]

In the third expression \(d\) in the numerator is the flight length. A small relative error in \(\lambda\) thus becomes a relative error nearly seven times as large in \(P\). For a change of 10% we use the full exponential:

\[
P'=\exp\left(-\frac{62}{10.12}\right)=0.00218 .
\]

The probability grows by a factor of about 1.8. The field enters through the same product \(F\lambda\), so a field 10% higher at fixed \(\lambda\) has the same effect. With \(\lambda\) known only roughly, the second digit of \(P\) describes the stated model and not a transistor.

Temperature acts through \(\lambda\). Suppose that phonons of one energy \(\hbar\omega=0.063\) eV cause all the scattering. Absorption is proportional to the phonon occupation \(n\), and emission to \(n+1\). If the phonon energy is neglected beside the electron energy, the two have the same prefactor, so

\[
\lambda\propto\frac1{2n+1},
\qquad
n=\frac1{e^{\hbar\omega/k_{\rm B}T}-1}.
\]

Adding the two terms over a common denominator,

\[
2n+1=\frac{e^{\hbar\omega/k_{\rm B}T}+1}{e^{\hbar\omega/k_{\rm B}T}-1}
=\coth\frac{\hbar\omega}{2k_{\rm B}T},
\qquad
\lambda\propto\tanh\frac{\hbar\omega}{2k_{\rm B}T}.
\]

If 9.2 nm belongs to 300 K, then \(\lambda\) is 7.95 nm at 398 K. With field and barrier held fixed, \(P\) falls to 0.00041, about a third of its former value.

### (d) What the probability does not tell us

No. \(P\) is the probability of success for one start from rest. An electron that has collided may still reach 3.1 eV later, for two reasons.

First, it may start again. Take a field region 80 nm long, across which the potential changes by 4.0 V. Suppose that every collision stops the electron completely. A successful flight must begin within the first \(80-62=18\) nm. On average there are \(1+18/9.2\approx3\) starts there, including the one at the entrance. At most one of them can succeed, since a successful flight that begins in this stretch carries the electron beyond it. The probability per entering electron is therefore about \(3P\).

Second, a collision need not stop the electron. Emission of an optical phonon removes about 0.063 eV, whereas a mean flight from rest supplies 0.46 eV. The collision changes the direction but leaves most of the energy.

The size of this effect was estimated by a Monte Carlo calculation, which follows electrons in short time steps with randomly drawn collisions. It used a parabolic band and the same constant \(\lambda\), and 30 000 electrons entered the 80 nm region at rest. Each collision gave the electron a random direction and removed 0.063 eV, or nothing if the electron had less than that. A fraction 0.096 reached 3.1 eV before leaving the region, with a statistical standard error of 0.002. The finite time step adds a further error: flights followed exactly from collision to collision give 0.091. The fraction is thus about 0.09, or about 80 times \(P\). Unlike \(P\), it depends on the band shape, because the path curves after a collision; with \(\alpha=0.5\) eV⁻¹ it is about 0.11.

Energy conservation shows why many collisions are tolerable here. The region supplies at most 4.0 eV, so an electron can lose 0.9 eV and still reach 3.1 eV. That allows \(0.9/0.063\approx14\) phonon emissions.

Phonon absorption was left out, although \(\lambda\) counts every kind of collision. Letting some collisions add energy raises this fraction; with the 300 K share \(n/(2n+1)=0.08\) of absorptions it becomes about 0.14. Impact ionization was left out too, and including it would lower the fraction. In that process a hot electron lifts another across the silicon gap and loses at least 1.12 eV. After one such loss, and still without phonon absorption, at most \(4.0-1.12=2.88\) eV remains available in this region, and 3.1 eV is out of reach. The necessary energy is reached far more often than 3.1 eV: the collision-free probability of reaching 1.12 eV is \(e^{-1.12/0.46}=0.0876\), or 74 times \(P\). How strongly ionization reduces the fraction depends on its rate, which this model does not contain.

Nor is \(P\) the ratio of gate current to drain current. The channel field points along the interface, so the lucky electron is moving parallel to the barrier. It must still be turned towards the gate with little loss of energy, and then reach and cross the interface.

### The barrier is not a sharp gate

Hidden in the figure of 3.1 eV is the assumption that an electron just below the barrier top never passes. Tunnelling softens this threshold. The probability that a flight ends with an energy between \(E\) and \(E+dE\) follows from the path distribution with \(s=E/(qF)\); it is \(e^{-E/W}dE/W\). If an electron of energy \(E\) is transmitted with probability \(T(E)\), the threshold result becomes

\[
P_T=\int_0^\infty T(E)\,e^{-E/W}\,\frac{dE}{W}.
\]

With \(T=0\) below \(B\) and \(T=1\) above it, the integral returns \(e^{-B/W}=P\). This treats the whole energy \(E\) as available for crossing.

Below the top, let \(\Delta=B-E\), and let \(F_{\rm ox}\) be an oxide field that pulls electrons towards the gate. In the semiclassical (WKB) approximation,

\[
T=\exp\left[-\frac{2\sqrt{2m_t}}{\hbar}\int_0^{x_t}\sqrt{\Delta-qF_{\rm ox}x}\;dx\right].
\]

Here \(m_t\) is the tunnelling mass. The upper limit \(x_t\) is the interlayer thickness, or \(\Delta/(qF_{\rm ox})\) if the electron emerges sooner.

Take 1.2 nm of SiO₂, \(F_{\rm ox}=1\) MV/cm and \(m_t\) equal to 0.42 electron masses. Let electrons above 1.5 eV find free states in the HfO₂, and set \(T=0\) below that energy. With \(T=1\) kept above the barrier top, numerical integration gives \(P_T=0.00144\), which is 21% more than \(P\). Most of this addition comes from energies just below the top, where the WKB formula is least reliable. Setting \(T=1\) above the top also leaves out the reflection of the electron wave. At sharp interfaces this reflection can outweigh the addition and bring \(P_T\) below \(P\), so the 21% measures tunnelling in the WKB estimate alone.

Without the interlayer, the electron would face the HfO₂ barrier alone. At the same channel field and mean free path, the threshold formula gives \(e^{-1.5/0.46}=0.0384\), some 32 times \(P\). In this estimate, which ignores reflection above either barrier, the thin SiO₂ layer lowers the probability by a factor of \(0.0384/0.00144\approx27\), even when tunnelling through it is counted. With reflection at sharp interfaces included, the factor is about 35 to 50, depending on the masses assumed.

### Beside a real transistor

The barriers of 3.1 eV and 1.5 eV, the phonon energy and the mean free path are rough typical values for silicon and these oxides. The field of 0.5 MV/cm is high: it suits the drain end of a strongly biased transistor, and it exceeds the roughly 0.3 MV/cm at which wide silicon junctions break down. A potential drop above 3.1 V is also needed. High-k logic transistors work near 1 V, where the field cannot supply this energy to an electron starting at rest; the example fits devices for higher voltage, or stress conditions. For the 80 nm region above, the assumption that matters most among those tested here is that a collision ends the attempt. Dropping it raises the probability by a factor of about 80, with phonon absorption and impact ionization both left out. This factor depends strongly on how far the potential drop exceeds 3.1 V: it is about 3 for a region of 64 nm, 20 for 70 nm and 200 for 100 nm.

## Variation 1: a field that falls away from the drain

*The field is 0.5 MV/cm at its peak and falls linearly behind it, reaching zero at a distance \(L=300\) nm. Find the probability for a flight that ends at the peak.*

Let \(s\) be the distance behind the peak, so that \(F(s)=F_0(1-s/L)\). A flight of length \(d\) gains

\[
q\int_0^dF_0\left(1-\frac sL\right)ds
=qF_0\left(d-\frac{d^2}{2L}\right)=B.
\]

Write \(d_0=B/(qF_0)=62\) nm for the flight in a uniform field. Division by \(qF_0\) and multiplication by \(2L\) give

\[
d^2-2Ld+2Ld_0=0,
\qquad
d=L\left(1-\sqrt{1-\frac{2d_0}{L}}\right).
\]

The minus sign selects the root within the field region. Numerically,

\[
d=300\left(1-\sqrt{1-\frac{124}{300}}\right)=70.2\ \text{nm},
\qquad
P=e^{-70.2/9.2}=0.00049 .
\]

The flight begins where the field is 0.383 MV/cm. It is only 13% longer than before, yet the probability falls to 41% of the uniform-field value. For \(L<2d_0=124\) nm the root is not real: the whole potential drop, \(F_0L/2\), is then less than 3.1 V.

## Variation 2: a barrier lowered by the image force

*The oxide field is 1 MV/cm and pulls electrons towards the gate. Treat the SiO₂ as thick, with electronic relative permittivities 11.7 for silicon and 2.15 for SiO₂. Find the lowered barrier and the new probability.*

The electronic values assume that the ions do not respond during the crossing. An electron in the oxide at a distance \(x\) from the silicon is attracted by an image charge of magnitude \(kq\) at a distance \(2x\) from it, where

\[
k=\frac{11.7-2.15}{11.7+2.15}=0.69 .
\]

Integrating the attractive force from infinity to \(x\) gives the image energy

\[
-\int_x^\infty\frac{kq^2}{4\pi\varepsilon_0\varepsilon_{\rm ox}(2x')^2}\,dx'
=-\frac Ax,
\qquad
A=\frac{kq^2}{16\pi\varepsilon_0\varepsilon_{\rm ox}} .
\]

The barrier profile is \(U(x)=B-qF_{\rm ox}x-A/x\). At its maximum,

\[
-qF_{\rm ox}+\frac A{x_m^2}=0,
\qquad
x_m=\sqrt{\frac{A}{qF_{\rm ox}}} .
\]

Both subtracted terms then equal \(\sqrt{AqF_{\rm ox}}\), so the lowering is

\[
\delta=2\sqrt{AqF_{\rm ox}}
=\sqrt{\frac{kq^3F_{\rm ox}}{4\pi\varepsilon_0\varepsilon_{\rm ox}}}.
\]

The numbers are \(x_m=1.07\) nm and \(\delta=0.215\) eV. With the channel field and mean free path unchanged,

\[
P=\exp\left(-\frac{3.1-0.215}{0.46}\right)=0.0019,
\]

which is 1.6 times the original value. The maximum lies just inside a 1.2 nm interlayer, so the nearby HfO₂, ignored here, makes this a rough estimate for the actual stack. Including its images, with an electronic permittivity of 4 to 4.5, moves the maximum to about 0.65 nm and raises the lowering to about 0.3 eV. If the oxide field near the drain points the other way, this barrier maximum and its lowering do not exist. The estimate also leaves out tunnelling. Its correction should not simply be multiplied by the one found earlier, because both effects depend on the shape of the same barrier top.
